# Hysteresis folds in reactive sputtering with a nonuniform target current: test program

```python
"""
Reactive sputtering of Ti in Ar/O2: Berg balances on many target cells.

Result under test: at a shared O2 pressure p the current profile enters only
through g = sum(w*j*x/(x+j)), x = alpha_t*F/Y_c. The inlet flow Q(p) is then
explicit, its extrema are the hysteresis folds, and replacing the profile by
its mean shifts these folds.

Symbols: j ion flux density of a cell (1/cm2/s), w its area fraction,
F O2 impingement flux (1/cm2/s), Y_m and Y_c sputter yields of metal and oxide
(formula units per ion), alpha_t and alpha_c sticking coefficients on target
and collector metal, theta oxide fraction of a surface.
Pressures are in mTorr, areas in cm2, inlet flows in sccm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs
RADIUS, RING, WIDTH, FLOOR = 5.0, 2.8, 0.6, 0.02   # cm, cm, cm, relative
CURRENT = 0.8                                     # A, ions only
Y_M, Y_C = 0.5, 0.03
ALPHA_T, ALPHA_C = 0.3, 0.3
A_C = 2000.0
SPEED, VOLUME, T_GAS = 60.0, 20.0, 300.0           # L/s, L, K
SITES = 1.0e15                                    # formula units per cm2
P_ARGON = 3.0                                     # mTorr
GAMMA_E, REDEPOSIT = 0.1, 0.05
O2_MASS = 31.998 * const.atomic_mass

A_T = np.pi * RADIUS**2
KT = const.k * T_GAS
MTORR = 1e-3 * const.torr
FLUX = 1e-4 * MTORR / np.sqrt(2 * np.pi * O2_MASS * KT)
SCCM = const.atm * 1e-6 / (const.k * 273.15) / 60
PER_LITRE = 1e-3 * MTORR / KT                     # molecules per L per mTorr
PUMP = SPEED * PER_LITRE
J_MEAN = CURRENT / const.e / A_T


def shape(area_coordinate):
    r = RADIUS * np.sqrt(area_coordinate)
    return np.exp(-(r - RING)**2 / (2 * WIDTH**2)) + FLOOR


def make_cells(n):
    """Equal-area rings, normalised to the prescribed total current."""
    s = shape((np.arange(n) + 0.5) / n)
    return J_MEAN * s / s.mean(), np.full(n, 1.0 / n)


def flows(p, j, w):
    """Oxide and metal flows from target, collector capture, dg/dx."""
    x = ALPHA_T * FLUX * np.asarray(p, float)[..., None] / Y_C
    oxide = Y_C * A_T * np.sum(w * j * x / (x + j), axis=-1)
    metal = Y_M * A_T * np.sum(w * j**2 / (x + j), axis=-1)
    dg_dx = np.sum(w * j**2 / (x + j)**2, axis=-1)
    capture = ALPHA_C * FLUX * A_C * np.asarray(p, float)
    return oxide, metal, capture, dg_dx


def inflow(p, j, w, pump=PUMP):
    oxide, metal, capture, _ = flows(p, j, w)
    total = oxide + metal
    uptake = total * (capture + oxide) / (capture + total)
    return (uptake + pump * np.asarray(p, float)) / SCCM


def uptake_by_g(p, j, w):
    """Partial derivative of O2 uptake with respect to g at fixed p."""
    oxide, metal, capture, _ = flows(p, j, w)
    total = oxide + metal
    d = capture + total
    return A_T * (Y_C * total * d
                  - (Y_M - Y_C) * (capture + oxide) * capture) / d**2


def slope(p, j, w, pump=PUMP):
    oxide, metal, capture, dg_dx = flows(p, j, w)
    total = oxide + metal
    by_capture = total * metal / (capture + total)**2
    return (uptake_by_g(p, j, w) * dg_dx * ALPHA_T * FLUX / Y_C
            + by_capture * ALPHA_C * FLUX * A_C + pump) / SCCM


LOG_GRID = np.linspace(np.log(1e-6), np.log(1e4), 1000)


def folds(j, w, pump=PUMP):
    """All (pressure, flow) pairs at which dQ/dp changes sign."""
    s = slope(np.exp(LOG_GRID), j, w, pump)
    found = []
    for k in np.where(s[:-1] * s[1:] < 0)[0]:
        root = brentq(lambda q: float(slope(np.exp(q), j, w, pump)),
                      LOG_GRID[k], LOG_GRID[k + 1], xtol=1e-13)
        p = float(np.exp(root))
        found.append((p, float(inflow(p, j, w, pump))))
    return found


def rates(state, q, j, w):
    """Time derivatives written from the elementary surface and gas rates."""
    theta, theta_c, p = state[:-2], state[-2], state[-1]
    flux = FLUX * p
    oxidation = ALPHA_T * flux * (1 - theta)
    oxide_out = Y_C * j * theta
    metal_out = Y_M * j * (1 - theta)
    oxide_sum = A_T * np.sum(w * oxide_out)
    metal_sum = A_T * np.sum(w * metal_out)
    getter = ALPHA_C * flux * A_C * (1 - theta_c)
    d_theta = (oxidation - oxide_out) / SITES
    d_coll = (getter + oxide_sum * (1 - theta_c)
              - metal_sum * theta_c) / (SITES * A_C)
    d_p = (q * SCCM - A_T * np.sum(w * oxidation) - getter
           - PUMP * p) / (VOLUME * PER_LITRE)
    return np.concatenate([d_theta, [d_coll, d_p]])


def steady_state(p, j, w):
    x = ALPHA_T * FLUX * p / Y_C
    oxide, metal, capture, _ = flows(p, j, w)
    theta_c = (capture + oxide) / (capture + oxide + metal)
    return np.concatenate([x / (x + j), [float(theta_c), p]])


def jacobian(state, q, j, w):
    columns = []
    for k in range(len(state)):
        h = 1e-6 * max(abs(state[k]), 1e-3)
        up, down = state.copy(), state.copy()
        up[k] += h
        down[k] -= h
        columns.append((rates(up, q, j, w) - rates(down, q, j, w)) / (2 * h))
    return np.array(columns).T


def pressure_at(q, low, high, j, w):
    return brentq(lambda p: float(inflow(p, j, w)) - q, low, high, xtol=1e-14)


def settle(q, p_start, j, w):
    run = solve_ivp(lambda t, y: rates(y, q, j, w), (0, 3000),
                    steady_state(p_start, j, w), method="LSODA",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return run.y[-1, -1]


def exact_fold_count(currents, weights):
    """Sturm count of positive zeros of dQ/dx, x and currents in units of J."""
    x = sp.symbols("x", positive=True)

    def rational(value):
        return sp.Rational(str(round(float(value), 8)))

    ym, yc = rational(Y_M), rational(Y_C)
    ratio = rational(ALPHA_C * A_C / (ALPHA_T * A_T))
    pumping = rational(PUMP * Y_C / (ALPHA_T * FLUX * A_T))
    theta = [x / (x + c) for c in currents]
    oxide = yc * sum(a * c * t for a, c, t in zip(weights, currents, theta))
    metal = ym * sum(a * c * (1 - t)
                     for a, c, t in zip(weights, currents, theta))
    capture = ratio * yc * x
    coll = (capture + oxide) / (capture + oxide + metal)
    target = yc * x * sum(a * (1 - t) for a, t in zip(weights, theta))
    q = sp.cancel(sp.together(target + capture * (1 - coll) + pumping * x))
    numerator = sp.numer(sp.cancel(sp.together(sp.diff(q, x))))
    return int(sp.Poly(numerator, x).count_roots(0, None))


def critical_speed(j, w):
    """Pumping speed in L/s above which Q(p) has no descending part."""
    s = slope(np.exp(LOG_GRID), j, w, 0.0)
    k = int(np.argmin(s))
    best = minimize_scalar(lambda q: float(slope(np.exp(q), j, w, 0.0)),
                           bounds=(LOG_GRID[k - 1], LOG_GRID[k + 1]),
                           method="bounded", options={"xatol": 1e-9})
    return -best.fun * SCCM / PER_LITRE


def extended_folds(j, w, electron=0.0, implant=0.0, redeposit=0.0,
                   target_pressure=1.0):
    """Upper and lower fold flow from surface balances on a fine p grid.

    Redeposition removes buried oxide for good, so oxygen is not conserved and
    the folds come out too high. Where erosion exposes this oxide again,
    redeposition lowers both folds instead of raising them.
    """
    p = np.geomspace(1e-3, 10, 1600)[:, None]
    ions = j / (1 + electron)
    mean = np.sum(w * ions)
    supply = (ALPHA_T * target_pressure * FLUX * p
              + implant * ions * p / (p + P_ARGON))
    g = np.zeros_like(p)
    for _ in range(200 if redeposit else 2):
        previous = g
        back_oxide = redeposit * Y_C * g
        back_metal = redeposit * Y_M * (mean - g)
        theta = (supply + back_oxide) / (supply + back_oxide
                                         + Y_C * ions + back_metal)
        g = np.sum(w * ions * theta, axis=1, keepdims=True)
    assert np.max(np.abs(g - previous)) < 1e-8 * mean
    oxide = (1 - redeposit) * Y_C * A_T * g[:, 0]
    metal = (1 - redeposit) * Y_M * A_T * (mean - g[:, 0])
    capture = ALPHA_C * FLUX * A_C * p[:, 0]
    coll = (capture + oxide) / (capture + oxide + metal)
    q = (A_T * np.sum(w * supply * (1 - theta), axis=1)
         + capture * (1 - coll) + PUMP * p[:, 0]) / SCCM
    mid = q[1:-1]
    tops = mid[(mid > q[:-2]) & (mid > q[2:])]
    dips = mid[(mid < q[:-2]) & (mid < q[2:])]
    if len(tops) == 0 or len(dips) == 0:
        return np.array([np.nan, np.nan])
    return np.array([tops[0], dips[-1]])


# Main solution
N_CELLS = 60
j, w = make_cells(N_CELLS)
j_avg, w_avg = np.array([J_MEAN]), np.array([1.0])
real, avg = folds(j, w), folds(j_avg, w_avg)
assert len(real) == 2 and len(avg) == 2
(p_up, q_up), (p_low, q_low) = real
(pa_up, qa_up), (pa_low, qa_low) = avg

# Reduced solution satisfies the elementary rates, and slope is a derivative
for p in (0.003, p_up, 0.05, p_low, 1.0):
    residual = rates(steady_state(p, j, w), float(inflow(p, j, w)), j, w)
    assert np.max(np.abs(residual)) < 1e-8
    h = 1e-4 * p
    numeric = float(inflow(p + h, j, w) - inflow(p - h, j, w)) / (2 * h)
    scale = float(inflow(p, j, w)) / p
    assert abs(numeric - float(slope(p, j, w))) < 1e-6 * scale

# Cells against quadrature and against a finer division
mean_shape = quad(shape, 0, 1, epsabs=1e-11, limit=200)[0]
x_up = ALPHA_T * FLUX * p_up / Y_C / J_MEAN
g_quad = quad(lambda u: x_up * shape(u) / mean_shape
              / (x_up + shape(u) / mean_shape), 0, 1, limit=200)[0]
g_cells = float(flows(p_up, j, w)[0]) / (Y_C * A_T * J_MEAN)
assert abs(g_cells / g_quad - 1) < 2e-3
fine = folds(*make_cells(4 * N_CELLS))
cell_error = max(abs(a[1] / b[1] - 1) for a, b in zip(real, fine))
assert len(fine) == 2 and cell_error < 2e-3

# No fold is missed: exact count for one and for three current classes
classes = [sp.Rational(1, 5), sp.Integer(1), sp.Integer(3)]
shares = [sp.Rational(1, 2), sp.Rational(3, 10), sp.Rational(1, 5)]
j3 = J_MEAN * np.array([float(c) for c in classes])
w3 = np.array([float(a) for a in shares])
assert exact_fold_count([sp.Integer(1)], [sp.Integer(1)]) == len(avg)
assert exact_fold_count(classes, shares) == len(folds(j3, w3))

# Sign condition, pressure ordering, and the predicted direction of shift
sign_up = float(uptake_by_g(pa_up, j, w))
sign_low = float(uptake_by_g(p_low, j, w))
assert sign_up < 0 and sign_low < 0
assert pa_up < p_low and p_low > pa_up
assert q_up > qa_up and q_low > qa_low
# The sign is conditional: at very low pressure more oxide flux raises uptake
assert float(uptake_by_g(1e-5, j, w)) > 0
assert float(inflow(1e-5, j, w)) < float(inflow(1e-5, j_avg, w_avg))

# Small-variance law, on weakened copies of the same profile
variance = np.sum(w * (j - J_MEAN)**2)


def variance_shift(p):
    x = ALPHA_T * FLUX * p / Y_C
    return (-float(uptake_by_g(p, j_avg, w_avg)) * x**2 * variance
            / (x + J_MEAN)**3 / SCCM)


for k in (0, 1):
    errors = []
    for eps in (0.02, 0.01):
        weak = folds(J_MEAN + eps * (j - J_MEAN), w)
        shift = weak[k][1] - avg[k][1]
        errors.append(abs(shift / (eps**2 * variance_shift(avg[k][0])) - 1))
    assert errors[1] < 0.03 and errors[1] < 0.6 * errors[0]


# Weak-pumping law for the lower fold
def rms_law(jj, ww, pump):
    per_x = pump * Y_C / (ALPHA_T * FLUX)
    second = np.sum(ww * jj**2)
    return (Y_C * A_T * J_MEAN
            + 2 * np.sqrt(per_x * (Y_M - Y_C) * A_T * second)) / SCCM


base = Y_C * A_T * J_MEAN / SCCM
for jj, ww in ((j, w), (j_avg, w_avg)):
    weak_pump = folds(jj, ww, 1e-6 * PUMP)
    assert len(weak_pump) == 2
    law = rms_law(jj, ww, 1e-6 * PUMP) - base
    assert abs((weak_pump[1][1] - base) / law - 1) < 2e-3

# Stability and jumps, on a coarser target with its own folds
jd, wd = make_cells(10)
(pd_up, qd_up), (pd_low, qd_low) = folds(jd, wd)
for p, unstable in ((0.5 * pd_up, 0), (np.sqrt(pd_up * pd_low), 1),
                    (2 * pd_low, 0)):
    jac = jacobian(steady_state(p, jd, wd), float(inflow(p, jd, wd)), jd, wd)
    off = jac - np.diag(np.diag(jac))
    assert off.min() > -1e-5
    assert np.sum(np.linalg.eigvals(jac).real > 0) == unstable
start = pressure_at(0.99 * qd_up, 1e-7, pd_up, jd, wd)
for factor, lo, hi in ((0.995, 1e-7, pd_up), (1.005, pd_low, 100.0)):
    end = pressure_at(factor * qd_up, lo, hi, jd, wd)
    assert abs(settle(factor * qd_up, start, jd, wd) / end - 1) < 1e-3
start = pressure_at(1.01 * qd_low, pd_low, 100.0, jd, wd)
for factor, lo, hi in ((1.005, pd_low, 100.0), (0.995, 1e-7, pd_up)):
    end = pressure_at(factor * qd_low, lo, hi, jd, wd)
    assert abs(settle(factor * qd_low, start, jd, wd) / end - 1) < 1e-3

# Critical pumping speed
s_real, s_avg = critical_speed(j, w), critical_speed(j_avg, w_avg)
for jj, ww, s in ((j, w, s_real), (j_avg, w_avg, s_avg)):
    assert len(folds(jj, ww, 0.98 * s * PER_LITRE)) == 2
    assert len(folds(jj, ww, 1.02 * s * PER_LITRE)) == 0

# Neglected effects
plain = extended_folds(j, w)
assert np.allclose(plain, [q_up, q_low], rtol=1e-4)
assert np.allclose(extended_folds(j_avg, w_avg), [qa_up, qa_low], rtol=1e-4)
uptake_up = q_up * SCCM - PUMP * p_up
sticking = uptake_up / (FLUX * p_up * (A_T + A_C))
effects = [
    ("electrons", dict(electron=GAMMA_E)),
    ("implantation", dict(implant=1.0)),
    ("redeposition", dict(redeposit=REDEPOSIT)),
    ("target pressure", dict(target_pressure=1 - sticking)),
    ("all four", dict(electron=GAMMA_E, implant=1.0, redeposit=REDEPOSIT,
                      target_pressure=1 - sticking)),
]

# Output
print(f"target radius, ring radius, ring width: {RADIUS}, {RING}, {WIDTH} cm")
print(f"profile floor / Gaussian peak: {FLOOR}")
print(f"target area: {A_T:.2f} cm2; collector area: {A_C:.0f} cm2")
print(f"ion current: {CURRENT} A; mean {1e3 * CURRENT / A_T:.2f} mA/cm2")
print(f"yields metal, oxide: {Y_M}, {Y_C}")
print(f"sticking target, collector: {ALPHA_T}, {ALPHA_C}")
print(f"pumping speed: {SPEED} L/s; gas temperature: {T_GAS} K")
print(f"volume: {VOLUME} L; surface sites: {SITES:.1e} per cm2")
print(f"O2 flux per mTorr: {FLUX:.4e} per cm2 s")
print(f"1 sccm: {SCCM:.4e} molecules/s")
print(f"number of cells: {N_CELLS}")
print(f"peak / mean current: {j.max() / J_MEAN:.3f}")
print(f"mean square / squared mean: {np.sum(w * j**2) / J_MEAN**2:.3f}")
print(f"largest fold change with 4x cells: {100 * cell_error:.4f} %")
print(f"real upper fold: {p_up:.5f} mTorr, {q_up:.4f} sccm")
print(f"real lower fold: {p_low:.5f} mTorr, {q_low:.4f} sccm")
print(f"averaged upper fold: {pa_up:.5f} mTorr, {qa_up:.4f} sccm")
print(f"averaged lower fold: {pa_low:.5f} mTorr, {qa_low:.4f} sccm")
print(f"averaging error, upper flow: {100 * (qa_up / q_up - 1):.2f} %")
print(f"averaging error, lower flow: {100 * (qa_low / q_low - 1):.2f} %")
print(f"hysteresis width real: {q_up - q_low:.4f} sccm")
print(f"hysteresis width averaged: {qa_up - qa_low:.4f} sccm")
for name, p, q, q_true in (("upper", pa_up, qa_up, q_up),
                           ("lower", pa_low, qa_low, q_low)):
    frozen = float(inflow(p, j, w)) - q
    print(f"{name} shift, real minus averaged: {q_true - q:.4f} sccm")
    print(f"{name} shift at frozen pressure: {frozen:.4f} sccm")
    print(f"{name} shift, small-variance law: {variance_shift(p):.4f} sccm")
print(f"rms law lower fold, real: {rms_law(j, w, PUMP):.4f} sccm")
print(f"rms law lower fold, averaged: "
      f"{rms_law(j_avg, w_avg, PUMP):.4f} sccm")
state = steady_state(p_up, j, w)
theta_t = state[:-2]
print(f"real upper fold, oxide fraction at peak: {theta_t.min():.3f}")
print(f"real upper fold, oxide fraction at weakest cell: {theta_t.max():.3f}")
print(f"real upper fold, area mean oxide: {np.sum(w * theta_t):.3f}")
print(f"real upper fold, current-weighted oxide: "
      f"{np.sum(w * j * theta_t) / J_MEAN:.3f}")
print(f"real upper fold, collector oxide: {state[-2]:.3f}")
print(f"averaged upper fold, target oxide: "
      f"{steady_state(pa_up, j_avg, w_avg)[0]:.3f}")
print(f"critical pumping speed, real: {s_real:.1f} L/s")
print(f"critical pumping speed, averaged: {s_avg:.1f} L/s")
print(f"neglected: electron yield {GAMMA_E}, redeposited {REDEPOSIT}")
print(f"neglected: argon pressure {P_ARGON} mTorr")
print(f"mean wall sticking at real upper fold: {sticking:.3f}")
print("effect (folds with redeposition too high, buried oxide is lost): real upper, lower fold (sccm); averaging errors (%)")
for name, options in effects:
    full = extended_folds(j, w, **options)
    flat = extended_folds(j_avg, w_avg, **options)
    err = 100 * (flat / full - 1)
    print(f"{name}: {full[0]:.3f}, {full[1]:.3f}; {err[0]:.1f}, {err[1]:.1f}")
print("done: every assertion held")
```

It prints:

```
target radius, ring radius, ring width: 5.0, 2.8, 0.6 cm
profile floor / Gaussian peak: 0.02
target area: 78.54 cm2; collector area: 2000 cm2
ion current: 0.8 A; mean 10.19 mA/cm2
yields metal, oxide: 0.5, 0.03
sticking target, collector: 0.3, 0.3
pumping speed: 60.0 L/s; gas temperature: 300.0 K
volume: 20.0 L; surface sites: 1.0e+15 per cm2
O2 flux per mTorr: 3.5853e+17 per cm2 s
1 sccm: 4.4780e+17 molecules/s
number of cells: 60
peak / mean current: 2.856
mean square / squared mean: 1.980
largest fold change with 4x cells: 0.0001 %
real upper fold: 0.02257 mTorr, 2.6765 sccm
real lower fold: 0.16098 mTorr, 1.9259 sccm
averaged upper fold: 0.01619 mTorr, 2.3183 sccm
averaged lower fold: 0.12554 mTorr, 1.5135 sccm
averaging error, upper flow: -13.38 %
averaging error, lower flow: -21.41 %
hysteresis width real: 0.7506 sccm
hysteresis width averaged: 0.8048 sccm
upper shift, real minus averaged: 0.3582 sccm
upper shift at frozen pressure: 0.2963 sccm
upper shift, small-variance law: 0.3094 sccm
lower shift, real minus averaged: 0.4124 sccm
lower shift at frozen pressure: 0.4429 sccm
lower shift, small-variance law: 0.4743 sccm
rms law lower fold, real: 2.1162 sccm
rms law lower fold, averaged: 1.6007 sccm
real upper fold, oxide fraction at peak: 0.308
real upper fold, oxide fraction at weakest cell: 0.957
real upper fold, area mean oxide: 0.663
real upper fold, current-weighted oxide: 0.429
real upper fold, collector oxide: 0.775
averaged upper fold, target oxide: 0.477
critical pumping speed, real: 229.5 L/s
critical pumping speed, averaged: 311.7 L/s
neglected: electron yield 0.1, redeposited 0.05
neglected: argon pressure 3.0 mTorr
mean wall sticking at real upper fold: 0.069
effect (folds with redeposition too high, buried oxide is lost): real upper, lower fold (sccm); averaging errors (%)
electrons: 2.433, 1.751; -13.4, -21.4
implantation: 2.459, 1.694; -10.5, -16.1
redeposition: 2.866, 1.974; -11.0, -20.9
target pressure: 2.724, 1.977; -13.2, -21.4
all four: 2.450, 1.621; -8.1, -15.6
done: every assertion held
```
